# The two-fifths law for edge retreat in solid-state dewetting: a numerical check

```python
"""Retreat of a solid film edge by surface diffusion: test of the 2/5 law.

Result under test: L = (5/2)^(2/5) (a/h0)^(3/5) (B t)^(2/5) for a large rim.
L  edge retreat, h0 film thickness, t time, B surface-diffusion coefficient
   in v_n = B K_ss (K curvature, s arc length), V = dL/dt, k = (V/B)^(1/3)
a  area of the travelling rim times k^2, a function of the contact angle
Small-slope lengths are in h0/m, m = tan(contact angle), heights in h0.
The profile may pass below the substrate when the asymptote is tested;
the physical film breaks when its valley first touches the substrate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.sparse import csr_matrix


def travelling_rim(angle):
    """Rim in units 1/k: returns area, crest height and valley depth."""
    b = np.sqrt(3) / 2
    s = np.linspace(0, 25, 401)
    e, c, w = np.exp(-s / 2), np.cos(b * s), np.sin(b * s)
    guess = angle * np.array([e * (c - w / np.sqrt(3)),
                              -e * (c + w / np.sqrt(3)),
                              e * w / b, 1 - e * (c + w / np.sqrt(3))])

    def slope(s, q):
        return np.array([q[1], q[2], np.sin(q[0]), q[2] * np.cos(q[0])])

    def ends(p, q):
        # the last condition removes the mode that grows away from the edge
        return np.array([p[0] - angle, p[2], p[3], q[0] + q[1] + q[2]])

    result = solve_bvp(slope, ends, s, guess, tol=1e-7, max_nodes=20000)
    assert result.success
    y = result.sol(np.linspace(0, 25, 20001))[2]
    return result.y[3, -1], y.max(), -y.min()


def small_slope_retreat(z_end=np.log(1e5), dz=0.01, cells=1200, width=30.0):
    """March h_t = -h_xxxx with a free edge, using z = ln(1+L) as clock.

    h = g f(x/g), g = sqrt(1+L); the edge has h=0, h_x=1, h_xxx=0.
    The unknown Q = 1/(V g^3) is fixed at each step by h=0 at the edge.
    """
    d = width / cells
    third = np.zeros((cells + 1, cells + 1))
    mean = np.zeros((cells + 1, cells))
    for i in range(1, cells):
        mean[i, i - 1:i + 1] = 0.5
        third[i, i + 1] += 1
        third[i, i] -= 3
        third[i, i - 1] += 3
        third[i, max(i - 2, 0)] -= 1
    edge_const = np.zeros(cells + 1)
    edge_const[1] = d
    fourth = np.diff(third, axis=0) / d**4
    edge_source = np.diff(edge_const) / d**4
    far_column = fourth[:, cells].copy()
    fourth = fourth[:, :cells]
    faces = np.arange(cells + 1) * d
    shift = np.diff(mean, axis=0) / d
    stretch = np.diff(mean * faces[:, None] / 2, axis=0) / d

    def band(matrix):
        ab = np.zeros((5, cells))
        for j in range(-2, 3):
            ab[2 - j, max(j, 0):cells + min(j, 0)] = np.diagonal(matrix, j)
        return ab

    b4, b1, b2 = band(fourth), band(shift), band(stretch)
    fourth = csr_matrix(fourth)
    eta = (np.arange(cells) + 0.5) * d
    f = 1 - np.exp(-eta) * (1 - eta**2 / 6)
    older, q, time, z = None, 1.0, 0.0, 0.0
    rate_old = 1.0
    rows = []
    for _ in range(int(round(z_end / dz))):
        z += dz
        g = np.exp(z / 2)
        if older is None:
            lead, past = 1 / dz, f / dz
        else:
            lead, past = 1.5 / dz, (2 * f - 0.5 * older) / dz
        source = far_column / g + edge_source
        fixed = past.copy()
        fixed[-1] += (g + width / 2) / (g * d)
        for _ in range(12):
            ab = g * q * b4 - g * b1 - b2
            ab[2] += lead + 1
            new = solve_banded((2, 2), ab, fixed - g * q * source)
            dnew = solve_banded((2, 2), ab, -g * (fourth @ new + source))
            miss = new[1] - 9 * new[0] + 3 * d
            change = -miss / (dnew[1] - 9 * dnew[0])
            q += change
            if abs(change) < 1e-8:
                break
        else:
            raise AssertionError("edge speed did not converge")
        older, f = f, new
        rate = q * g**5
        time += 0.5 * dz * (rate + rate_old)
        rate_old = rate
        top = int(np.argmax(f))
        rows.append((time, g * g - 1, 1 / (q * g**3),
                     g * f[top:].min(), g * f[top]))
    return np.array(rows).T


def evolve_curve(x, y, angle, fraction, finished):
    """Full surface diffusion of a curve, B = 1, by linear finite elements.

    The left end slides on y=0 at the contact angle; the right end is held.
    Rows of the history: time, L, speed, valley height, crest, valley x.
    """
    n, far_x, far_y = len(x), x[-1], y[-1]
    dt, time, rows = 1e-3, 0.0, []
    for _ in range(8000):
        inv = 1 / np.hypot(np.diff(x), np.diff(y))
        total = np.r_[inv, 0] + np.r_[0, inv]
        ab, rhs = np.zeros((7, 3 * n)), np.zeros(3 * n)
        for c, sign in enumerate((1, 1, -1)):
            ab[3, c::3] = -sign * total
            ab[0, 3 + c::3] = sign * inv
            ab[6, c:3 * n - 3:3] = sign * inv
        wx = -np.r_[y[1] - y[0], y[2:] - y[:-2], y[-1] - y[-2]] / 2
        wy = np.r_[x[1] - x[0], x[2:] - x[:-2], x[-1] - x[-2]] / 2
        ab[1, 2::3], ab[2, 2::3] = wx, wy
        ab[5, 0::3], ab[4, 1::3] = wx / dt, wy / dt
        rhs[2::3] = (wx * x + wy * y) / dt
        rhs[0] = np.cos(angle)
        ab[3, 1], ab[0, 4], ab[2, 2] = 1, 0, 0
        ab[3, 3 * n - 3], ab[6, 3 * n - 6], ab[1, 3 * n - 1] = 1, 0, 0
        ab[3, 3 * n - 2], ab[6, 3 * n - 5], ab[2, 3 * n - 1] = 1, 0, 0
        rhs[3 * n - 3], rhs[3 * n - 2] = far_x, far_y
        new = solve_banded((3, 3), ab, rhs)
        speed = (new[0] - x[0]) / dt
        x, y = new[0::3].copy(), new[1::3].copy()
        time += dt
        top = int(np.argmax(y))
        low = top + int(np.argmin(y[top:]))
        rows.append((time, x[0], speed, y[low], y[top], x[low]))
        if finished(rows[-1]):
            return np.array(rows).T, x, y
        scale = np.sqrt(1 + far_y * max(x[0], 0))
        dt = min(1.1 * dt, fraction * scale / max(speed, 1e-9))
    raise AssertionError("curve evolution did not finish")


def area_under(x, y, base=0.0):
    return np.sum(np.diff(x) * ((y[1:] + y[:-1]) / 2 - base))


def film_until_break(nodes, fraction, angle, length=450.0):
    s = np.linspace(0, length + 1, nodes)
    return evolve_curve(np.maximum(s - 1, 0), np.minimum(s, 1), angle,
                        fraction, lambda r: r[3] < 0)


def at_break(history, valley):
    """Linear interpolation to the first zero of the valley height."""
    i = int(np.argmax(valley < 0))
    assert i > 0 and valley[i] < 0
    w = valley[i - 1] / (valley[i - 1] - valley[i])
    return history[:, i - 1] * (1 - w) + history[:, i] * w


# Travelling rim: small-angle limit against the closed forms
tiny = np.radians(2.0)
area_t, crest_t, valley_t = travelling_rim(tiny)
crest_formula = np.exp(-np.pi / (3 * np.sqrt(3)))
valley_formula = np.exp(-4 * np.pi / (3 * np.sqrt(3)))
assert abs(area_t / np.tan(tiny) - 1) < 0.005
assert abs(crest_t / np.tan(tiny) / crest_formula - 1) < 0.005
assert abs(valley_t / np.tan(tiny) / valley_formula - 1) < 0.005

# Small-slope evolution: exponent, prefactor, first correction, crest
lin = small_slope_retreat()
t_l, L_l, V_l, valley_l, crest_l = lin
exponent_l = t_l * V_l / L_l
prefactor_l = V_l[-1] * L_l[-1]**1.5
mid = int(np.argmin(abs(L_l - 1e4)))
correction = (V_l[mid]**(-2 / 3) - L_l[mid]) / np.sqrt(L_l[mid])
crest_scaled = crest_l[-1] * V_l[-1]**(1 / 3)
assert abs(exponent_l[-1] - 0.4) < 0.002
assert abs(prefactor_l - 1) < 0.015
assert abs(correction - 5 / 3) < 0.1      # next term is of order 1/sqrt(L)
assert abs(crest_scaled / crest_formula - 1) < 0.02
exponent_mid_formula = 0.4 * (1 + 5 / (8 * np.sqrt(L_l[mid])))
assert abs(exponent_l[mid] - exponent_mid_formula) < 0.001
break_l = at_break(lin, valley_l)
exponent_break_l = break_l[0] * break_l[2] / break_l[1]

# Finite contact angle: speed of a rim of fixed area from full evolution
angle_deg = 80.0
angle = np.radians(angle_deg)
a, crest_a, valley_a = travelling_rim(angle)
xs = np.linspace(0, 45, 4001)
ys = 2 * xs * np.exp(-xs)
arc = np.r_[0, np.cumsum(np.hypot(np.diff(xs), np.diff(ys)))]
x_start = np.interp(np.linspace(0, arc[-1], 600), arc, xs)
lump, xl, yl = evolve_curve(x_start, 2 * x_start * np.exp(-x_start), angle,
                            0.015, lambda r: r[1] > 20)
first = int(np.argmax(lump[1] > 16))
speed_seen = (lump[1, -1] - lump[1, first]) / (lump[0, -1] - lump[0, first])
speed_law = (a / area_under(xl, yl))**1.5
# the time stepping is first order, with steps of about 1% of the rim size
assert abs(speed_seen / speed_law - 1) < 0.03

# Film of unit thickness up to break-off, on two resolutions
coarse = film_until_break(500, 0.04, angle)[0]
fine, xf, yf = film_until_break(900, 0.02, angle)
break_c, break_f = at_break(coarse, coarse[3]), at_break(fine, fine[3])
assert abs(break_c[1] / break_f[1] - 1) < 0.06
excess = area_under(xf, yf, 1.0)
assert abs(excess / fine[1, -1] - 1) < 0.03
tb, Lb, Vb, _, Hb, xb = break_f
exponent_b = tb * Vb / Lb
law_coefficient = 2.5**0.4 * a**0.6
law_ratio = law_coefficient * tb**0.4 / Lb
assert abs(exponent_b - 0.4) < 0.05
assert abs(law_ratio - 1) < 0.2

# Silicon film on silicon dioxide, rough typical values
T, h0, gamma, Ds = 1173.0, 10e-9, 1.2, 1e-11
cell = 0.543e-9
omega = cell**3 / 8
sites = 2 / cell**2
kT = const.k * T
B = Ds * gamma * omega**2 * sites / kT
tau = h0**4 / B
t_show = 60.0
L_law = law_coefficient * h0 * (t_show / tau)**0.4
assert t_show / tau < tb
L_full = h0 * np.interp(t_show / tau, fine[0], fine[1])

# Sizes of neglected effects
eps = 0.02
stiff_low, stiff_high = (1 - 15 * eps)**0.4, (1 + 15 * eps)**0.4
E_act = 2.4 * const.e
heat = np.exp(0.4 * E_act / const.k * (1 / T - 1 / (T + 10))) - 1
pressure = 1e-9 * const.torr
mass = 28.085 * const.atomic_mass
evaporated = pressure / np.sqrt(2 * np.pi * mass * kT) * omega * tb * tau
stress, modulus = 1e8, 1.3e11
stress_ratio = stress**2 / (2 * modulus) / (gamma / (Hb * h0))
gibbs_start = gamma * omega / (h0 * kT)
gibbs_end = gibbs_start / Hb

print("SMALL-SLOPE EVOLUTION (lengths h0/m, heights h0)")
print(f"local exponent at L = {L_l[-1]:.3g}: {exponent_l[-1]:.4f}")
print(f"V L^1.5 / B there (law: 1): {prefactor_l:.4f}")
print(f"correction coefficient at L = {L_l[mid]:.4g}: {correction:.3f}")
print(f"its derived value 5/3: {5/3:.3f}")
print(f"local exponent there: {exponent_l[mid]:.4f}")
print(f"derived local exponent there: {exponent_mid_formula:.4f}")
print(f"crest times k/m, evolution: {crest_scaled:.4f}")
print(f"crest times k/m, formula: {crest_formula:.4f}")
print(f"valley depth times k/m, formula: {valley_formula:.4f}")
print(f"break-off L, leading estimate: {valley_formula**-2:.1f}")
print(f"break-off L, evolution: {break_l[1]:.1f}")
print(f"crest height at break-off: {break_l[4]:.2f} h0")
print(f"local exponent at break-off: {exponent_break_l:.3f}")
print("TRAVELLING RIM, FULL CURVATURE")
for degrees in (30, 60, 90):
    print(f"a at {degrees} deg: {travelling_rim(np.radians(degrees))[0]:.4f}")
print(f"a at {angle_deg:.0f} deg: {a:.4f}")
print(f"crest and valley depth times k: {crest_a:.4f}, {valley_a:.4f}")
print(f"speed, evolution / rim equation: {speed_seen/speed_law:.4f}")
print(f"FILM AT {angle_deg:.0f} DEG UP TO BREAK-OFF (units h0, h0^4/B)")
print(f"law coefficient (5/2)^0.4 a^0.6: {law_coefficient:.4f}")
print(f"break-off time: {tb:.4g}")
print(f"break-off L, fine and coarse: {Lb:.1f}, {break_c[1]:.1f}")
print(f"crest height at break-off: {Hb:.2f}")
print(f"valley position from original edge: {xb:.1f}")
print(f"local exponent at break-off: {exponent_b:.3f}")
print(f"L from law / L from evolution: {law_ratio:.3f}")
print("SILICON EXAMPLE (rough inputs)")
print(f"thickness: {h0*1e9:.0f} nm; temperature: {T:.0f} K")
print(f"surface energy: {gamma:.1f} J/m2")
print(f"surface diffusivity: {Ds*1e4:.0e} cm2/s")
print(f"atomic volume: {omega*1e27:.4f} nm3")
print(f"surface site density: {sites*1e-18:.2f} nm^-2")
print(f"kT: {kT/const.e:.4f} eV")
print(f"B: {B*1e36:.3e} nm4/s; h0^4/B: {tau*1e3:.3f} ms")
print(f"retreat after {t_show:.0f} s, law: {L_law*1e9:.0f} nm")
print(f"retreat after {t_show:.0f} s, evolution: {L_full*1e9:.0f} nm")
print(f"break-off time: {tb*tau:.0f} s")
print(f"retreat at break-off: {Lb*h0*1e9:.0f} nm")
print(f"crest height at break-off: {Hb*h0*1e9:.1f} nm")
print(f"first-cycle mean advance: {xb*h0*1e9/(tb*tau):.2f} nm/s")
print("NEGLECTED EFFECTS")
print(f"fourfold energy anisotropy assumed: {eps*100:.0f} %")
print(f"factor on L from stiffness: {stiff_low:.2f} to {stiff_high:.2f}")
print(f"L change for +10 K from Ds alone at {E_act/const.e:.1f} eV: {heat*100:.1f} %")
print(f"evaporated at {pressure/const.torr:.0e} Torr: "
      f"{evaporated*1e9:.1e} nm")
print(f"stress energy / capillary pressure at crest, {stress/1e6:.0f} MPa, "
      f"{modulus/1e9:.0f} GPa: {stress_ratio:.1e}")
print(f"gamma Omega K/kT, K=1/h0: {gibbs_start:.3f}")
print(f"gamma Omega K/kT, K=1/crest: {gibbs_end:.3f}")
print(f"break-off time / (crest^4/B): {tb/Hb**4:.1f}")
print("checks complete")
```

It prints:

```
SMALL-SLOPE EVOLUTION (lengths h0/m, heights h0)
local exponent at L = 9.97e+04: 0.4008
V L^1.5 / B there (law: 1): 0.9921
correction coefficient at L = 9996: 1.684
its derived value 5/3: 1.667
local exponent there: 0.4026
derived local exponent there: 0.4025
crest times k/m, evolution: 0.5467
crest times k/m, formula: 0.5463
valley depth times k/m, formula: 0.0891
break-off L, leading estimate: 126.1
break-off L, evolution: 179.0
crest height at break-off: 7.92 h0
local exponent at break-off: 0.421
TRAVELLING RIM, FULL CURVATURE
a at 30 deg: 0.5108
a at 60 deg: 0.9501
a at 90 deg: 1.2688
a at 80 deg: 1.1775
crest and valley depth times k: 0.6979, 0.1147
speed, evolution / rim equation: 0.9990
FILM AT 80 DEG UP TO BREAK-OFF (units h0, h0^4/B)
law coefficient (5/2)^0.4 a^0.6: 1.5913
break-off time: 7.823e+04
break-off L, fine and coarse: 132.9, 133.9
crest height at break-off: 7.96
valley position from original edge: 182.2
local exponent at break-off: 0.419
L from law / L from evolution: 1.086
SILICON EXAMPLE (rough inputs)
thickness: 10 nm; temperature: 1173 K
surface energy: 1.2 J/m2
surface diffusivity: 1e-07 cm2/s
atomic volume: 0.0200 nm3
surface site density: 6.78 nm^-2
kT: 0.1011 eV
B: 2.013e+06 nm4/s; h0^4/B: 4.968 ms
retreat after 60 s, law: 683 nm
retreat after 60 s, evolution: 602 nm
break-off time: 389 s
retreat at break-off: 1329 nm
crest height at break-off: 79.6 nm
first-cycle mean advance: 4.69 nm/s
NEGLECTED EFFECTS
fourfold energy anisotropy assumed: 2 %
factor on L from stiffness: 0.87 to 1.11
L change for +10 K from Ds alone at 2.4 eV: 8.4 %
evaporated at 1e-09 Torr: 1.5e-02 nm
stress energy / capillary pressure at crest, 100 MPa, 130 GPa: 2.6e-03
gamma Omega K/kT, K=1/h0: 0.148
gamma Omega K/kT, K=1/crest: 0.019
break-off time / (crest^4/B): 19.5
checks complete
```
